# Spin settings for donor pairs and decimation of random donor magnetism: test program

```python
"""Strong-bond decimation of randomly placed donor spins.

Result under test: for H = sum J_ij S_i.S_j with J = J0 exp(-kappa r/a) > 0,
removing the strongest bond repeatedly gives a susceptibility chi ~ T^(-alpha),
alpha < 1 (an effective exponent over the range fitted), and correlated clusters
that do not grow with the sample.
Symbols: a donor radius (nm), n donor density (nm^-3), J/k in kelvin,
f = chi/chi_Curie free-moment fraction, S spin of a cluster,
cut = ratio of the sharp bond cutoff to the temperature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto

# ---------------- parameters: roughly phosphorus in silicon ----------------
a = 2.0                      # nm
eps_r = 11.7
n_cm3 = 5e17
n = n_cm3 * 1e-21            # nm^-3
temps = np.array([5, 2, 1, 0.5, 0.2, 0.1, 0.05, 0.02])   # K, descending
kB, e = const.k, const.e
muB = const.physical_constants['Bohr magneton'][0]
hartree_J = e**2 / (4 * np.pi * const.epsilon_0 * eps_r * a * 1e-9)
hartree_K = hartree_J / kB
hartree_meV = hartree_J / e * 1e3


# ---------------- exchange of a hydrogenic donor pair ----------------
def pair_energies(R, basis):
    """Lowest singlet and triplet energies of two electrons, two centres."""
    mol = gto.M(atom=[['H', (0, 0, 0)], ['H', (0, 0, R)]], unit='Bohr',
                basis=basis, verbose=0)
    w, U = np.linalg.eigh(mol.intor('int1e_ovlp'))
    X = (U / np.sqrt(w)) @ U.T
    h = X @ (mol.intor('int1e_kin') + mol.intor('int1e_nuc')) @ X
    g = mol.intor('int2e')
    for _ in range(4):
        g = np.tensordot(g, X, axes=(0, 0))
    m = len(h)
    one = np.eye(m)
    H = g.transpose(0, 2, 1, 3).reshape(m * m, m * m)
    H = H + np.kron(h, one) + np.kron(one, h)
    result = []
    for sign, offset in ((1, 0), (-1, 1)):
        p, q = np.triu_indices(m, offset)
        norm = np.where(p == q, np.sqrt(0.5), 1.0)
        rows = H[p * m + q]
        block = rows[:, p * m + q] + sign * rows[:, q * m + p]
        block = block * np.outer(norm, norm)
        low = eigh(block, eigvals_only=True, subset_by_index=[0, 0])[0]
        result.append(low + 1 / R)
    return result


distances = np.array([3.0, 4.5, 6.0, 8.0])
levels_tz = np.array([pair_energies(R, 'aug-cc-pvtz') for R in distances])
levels_dz = np.array([pair_energies(R, 'aug-cc-pvdz') for R in distances])
split = levels_tz[:, 1] - levels_tz[:, 0]
split_dz = levels_dz[:, 1] - levels_dz[:, 0]
assert np.all(split > 0) and np.all(split_dz > 0)     # antiferromagnetic
assert abs(levels_tz[-1, 0] + 1) < 1e-3               # two separate atoms
basis_change = np.max(np.abs(np.log(split_dz / split)))
assert basis_change < 0.5
slope, intercept = np.polyfit(distances, np.log(split), 1)
kappa, J0 = -slope, np.exp(intercept) * hartree_K
fit_error = np.max(np.abs(intercept + slope * distances - np.log(split)))
assert fit_error < 0.3                                # nearly exponential

# ---------------- sharp cutoff equivalent to the thermal factor -------------


def log_weight(x):
    return 4 * np.exp(-x) * np.log(x) / (1 + 3 * np.exp(-x))**2


cut = np.exp(quad(log_weight, 0, 1)[0] + quad(log_weight, 1, 60)[0])


# ---------------- the decimation ----------------
def join(J, S, p, q):
    """Put spins p,q in their ground multiplet; update J; return its spin."""
    bond = J[p, q]
    total = abs(S[p] - S[q]) if bond > 0 else S[p] + S[q]
    fp, fq = S[p] * (S[p] + 1), S[q] * (S[q] + 1)
    if total == 0:
        d = J[p] - J[q]
        J -= (2 * fp / (3 * bond)) * np.outer(d, d)
    else:
        ft = total * (total + 1)
        row = ((ft + fp - fq) * J[p] + (ft + fq - fp) * J[q]) / (2 * ft)
        J[p] = row
        J[:, p] = row
    np.fill_diagonal(J, 0)
    return total


def decimate(J, rule='full'):
    """Free-moment fraction at each temperature, and cluster statistics.

    full: all bonds kept; afm: ferromagnetic bonds discarded;
    bare: no bonds renormalized.
    """
    J = J.copy()
    N = m = len(J)
    S, size = np.full(N, 0.5), np.ones(N)
    frozen = 0.0
    steps = ferro = rises = 0
    lowest, top_spin = np.inf, 0.5
    f = []
    while True:
        g = 0.0
        if m > 1:
            A, s = J[:m, :m], S[:m]
            gap = np.where(A > 0, A * (np.abs(s[:, None] - s) + 1),
                           -A * (s[:, None] + s))
            p, q = sorted(divmod(int(gap.argmax()), m))
            g = gap[p, q]
        while len(f) < len(temps) and g < cut * temps[len(f)]:
            f.append(np.sum(S[:m] * (S[:m] + 1)) / 3 / (N / 4))
        if len(f) == len(temps):
            break
        steps += 1
        ferro += A[p, q] < 0
        rises += g > lowest
        lowest = min(lowest, g)
        if rule == 'bare':
            total = 0
        else:
            total = join(A, s, p, q)
            if rule == 'afm':
                np.maximum(A, 0, out=A)
        if total == 0:
            frozen += (size[p] + size[q])**2
            gone = (q, p)
        else:
            S[p] = total
            size[p] += size[q]
            top_spin = max(top_spin, total)
            gone = (q,)
        for k in gone:                      # last active spin fills the hole
            m -= 1
            J[k, :] = J[m, :]
            J[:, k] = J[:, m]
            J[k, k] = 0
            S[k], size[k] = S[m], size[m]
    mean_size = (frozen + np.sum(size[:m]**2)) / N
    return f, (ferro / max(steps, 1), rises / max(steps, 1),
               mean_size, top_spin)


# ---------------- joining rules against exact few-spin spectra --------------
def spin_matrices(s):
    mz = np.arange(s, -s - 1, -1)
    up = np.diag(np.sqrt(s * (s + 1) - mz[1:] * (mz[1:] + 1)), 1)
    return (up + up.T) / 2, (up - up.T) / 2j, np.diag(mz)


def exact_levels(S, J):
    dims = [int(2 * s + 1) for s in S]
    ops = []
    for i, s in enumerate(S):
        left = np.eye(int(np.prod(dims[:i])))
        right = np.eye(int(np.prod(dims[i + 1:])))
        ops.append([np.kron(np.kron(left, c), right)
                    for c in spin_matrices(s)])
    H = sum(J[i, j] * sum(x @ y for x, y in zip(ops[i], ops[j]))
            for i in range(len(S)) for j in range(i))
    return np.linalg.eigvalsh(H)


def exact_coupling(S, J, spin):
    """Signed coupling of an effective spin to a spin 1/2, from the levels."""
    low = exact_levels(S, J)[:int(2 * (2 * spin + 1))]
    upper = np.sum(low > (low[0] + low[-1]) / 2)
    sign = 1 if upper > len(low) / 2 else -1
    return sign * (low[-1] - low[0]) / (spin + 0.5)


w = 1e-3
rule_error = 0.0
cases = [
    ([.5, .5, .5, .5], 1, [(0, 2, w), (1, 3, w)]),
    ([.5, .5, .5, .5], 1, [(0, 2, w), (0, 3, .7 * w), (1, 3, .2 * w)]),
    ([1, 1, .5, .5], 1, [(0, 2, w), (1, 3, .6 * w), (2, 3, .3 * w * w)]),
    ([.5, .5, .5], -1, [(0, 2, w), (1, 2, .4 * w)]),
    ([1, .5, .5], 1, [(0, 2, w), (1, 2, .5 * w)]),
    ([1, .5, .5], 1, [(0, 2, .1 * w), (1, 2, w)]),
]
signs = []
for spins, strong, weak in cases:
    S = np.array(spins, float)
    J = np.zeros((len(S), len(S)))
    for i, j, value in [(0, 1, strong)] + weak:
        J[i, j] = J[j, i] = value
    reduced = J.copy()
    total = join(reduced, S, 0, 1)
    found = reduced[2, 3] if total == 0 else reduced[0, 2]
    truth = exact_coupling(S, J, total if total > 0 else 0.5)
    signs.append(np.sign(truth))
    rule_error = max(rule_error, abs(found / truth - 1))
assert rule_error < 0.01          # next order is smaller by about w
assert signs[0] > 0 and signs[1] < 0   # opposite members / same member


# ---------------- random samples ----------------
def hydrogenic(disp, length=a):
    return J0 * np.exp(-kappa * np.linalg.norm(disp, axis=2) / length)


k_valley = 0.85 * 2 * np.pi / 0.543       # nm^-1, rough silicon values
a_trans, a_long = 2.5, 1.4                # nm, rough envelope radii


def valleys(disp):
    x2 = disp**2
    r2 = x2.sum(axis=2, keepdims=True)
    d = np.sqrt((r2 - x2) / a_trans**2 + x2 / a_long**2)
    amp = np.mean(np.exp(-kappa * d / 2) * np.cos(k_valley * disp), axis=2)
    return J0 * amp**2


def sample(N, rng, law):
    L = (N / n)**(1 / 3)
    x = rng.random((N, 3)) * L
    disp = x[:, None] - x
    disp -= L * np.round(disp / L)
    J = law(disp)
    np.fill_diagonal(J, 0)
    return J


def ensemble(N, count, law=hydrogenic, rule='full', seed=1):
    rng = np.random.default_rng(seed)
    runs = [decimate(sample(N, rng, law), rule) for _ in range(count)]
    return np.array([r[0] for r in runs]), np.array([r[1] for r in runs])


def exponent(f, part=slice(1, None)):
    return 1 - np.polyfit(np.log(temps[part]), np.log(f[part]), 1)[0]


def alpha_and_error(curves):
    m = len(curves)
    total = curves.sum(axis=0)
    jack = np.array([exponent((total - c) / (m - 1)) for c in curves])
    return exponent(total / m), np.sqrt((m - 1) * jack.var())


N_big, N_small = 300, 75
full, stats = ensemble(N_big, 24)
small, stats_small = ensemble(N_small, 96, seed=2)
bare, _ = ensemble(N_big, 24, rule='bare')
afm, _ = ensemble(N_big, 12, rule='afm')
f = full.mean(axis=0)
f_bare = bare.mean(axis=0)
alpha, alpha_err = alpha_and_error(full)
alpha_bare, bare_err = alpha_and_error(bare)
alpha_afm, afm_err = alpha_and_error(afm)
alpha_hot = exponent(f, slice(1, 5))
alpha_cold = exponent(f, slice(4, None))
chi = (const.mu_0 * n * 1e27 * f * (2 * muB)**2 / (4 * kB * temps))
assert 0.4 < alpha < 0.95 and alpha + 3 * alpha_err < 1
assert np.all(np.diff(chi) > 0)               # grows at every cooling step
size_shift = np.max(np.abs(f - small.mean(axis=0)))
assert size_shift < 0.04

# no correlated cluster that grows with the sample
cluster, cluster_small = stats[:, 2].mean(), stats_small[:, 2].mean()
assert cluster < 0.1 * N_big and cluster / cluster_small < 1.5

# estimate for bare bonds with uncorrelated survivors
log_ratio = np.log(J0 / (cut * temps))
radius = a * log_ratio / kappa
v = 4 * np.pi * n * radius**3 / 3
f_est = 1 / (1 + v)
alpha_est = 1 - 3 / log_ratio * v / (1 + v)
mid = int(np.argmin(np.abs(temps - 0.2)))
ratio = f_bare / f_est
assert np.all((ratio > 0.55) & (ratio < 1.15))  # correlations are neglected
assert abs(alpha_est[mid] - alpha_bare) < 0.08

# ---------------- exact thermal diagonalization of ten donors ---------------
N_ed = 10
pairs = [(i, j) for i in range(N_ed) for j in range(i)]
sectors = []
for up in range(N_ed // 2 + 1):
    states = np.array([s for s in range(2**N_ed) if bin(s).count('1') == up])
    index = np.zeros(2**N_ed, int)
    index[states] = np.arange(len(states))
    swaps = []
    for i, j in pairs:
        x = ((states >> i) ^ (states >> j)) & 1
        swaps.append(index[states ^ ((x << i) | (x << j))])
    sectors.append((N_ed / 2 - up, swaps))


def exact_fraction(J):
    energy, moment2, weight = [], [], []
    bonds = [J[i, j] for i, j in pairs]
    for M, swaps in sectors:
        D = len(swaps[0])
        H = -sum(bonds) / 4 * np.eye(D)
        col = np.arange(D)
        for b, perm in zip(bonds, swaps):
            H[perm, col] += b / 2
        energy.append(np.linalg.eigvalsh(H))
        moment2.append(np.full(D, M * M))
        weight.append(np.full(D, 1 if M == 0 else 2))
    E, M2, W = map(np.concatenate, (energy, moment2, weight))
    B = W * np.exp(-(E - E.min()) / temps[:, None])
    return (B @ M2) / B.sum(axis=1) / (N_ed / 4)


rng = np.random.default_rng(3)
ten = [sample(N_ed, rng, hydrogenic) for _ in range(80)]
f_exact = np.mean([exact_fraction(J) for J in ten], axis=0)
f_ten = np.mean([decimate(J)[0] for J in ten], axis=0)
ed_error = np.max(np.abs(f_exact - f_ten))
assert ed_error < 0.06            # sharp cutoff and second-order bonds

# ---------------- neglected effects ----------------
alpha_valley, valley_err = alpha_and_error(
    ensemble(N_big, 12, law=valleys)[0])
binding = 45.0                    # meV, rough measured donor binding
a_tail = a * np.sqrt(hartree_meV / 2 / binding)
alpha_tail, tail_err = alpha_and_error(
    ensemble(N_big, 12, law=lambda d: hydrogenic(d, a_tail))[0])
assert alpha_valley < 1 and alpha_tail < 1
hyperfine_K = const.h * 120e6 / kB        # rough 120 MHz
spacing = n**(-1 / 3)
dipole_K = const.mu_0 * (2 * muB)**2 / (4 * np.pi * (spacing * 1e-9)**3) / kB
assert hyperfine_K < temps[-1] and dipole_K < temps[-1]
n_mott = (0.26 / a)**3 * 1e21

# ---------------- output ----------------
print(f"donor radius a = {a:.1f} nm, permittivity {eps_r}")
print(f"density n = {n_cm3:.1e} cm^-3, n^(-1/3) = {spacing:.2f} nm")
print(f"effective hartree = {hartree_meV:.1f} meV = {hartree_K:.0f} K")
print("pair distance (a), splitting (eff. hartree), splitting/k (K):")
for R, d in zip(distances, split):
    print(f"  {R:.1f}  {d:.3e}  {d * hartree_K:.3g}")
print(f"fit: kappa = {kappa:.3f}, J0/k = {J0:.0f} K")
print(f"largest error of ln J: fit {fit_error:.2f}")
print(f"change of ln J, double- to triple-zeta: {basis_change:.2f}")
print(f"cutoff ratio c = {cut:.3f}")
print(f"joining rules, largest relative error = {rule_error:.1e}")
print(f"samples: 24 of N = {N_big}, 96 of N = {N_small}")
print("T (K), f full, f bare, f estimate, chi (SI, dimensionless):")
for i, T in enumerate(temps):
    print(f"  {T:5.2f} {f[i]:.3f} {f_bare[i]:.3f} {f_est[i]:.3f} {chi[i]:.2e}")
print("ten donors: T (K), f decimation, f exact:")
for i, T in enumerate(temps):
    print(f"  {T:5.2f} {f_ten[i]:.3f} {f_exact[i]:.3f}")
print(f"largest difference, ten donors = {ed_error:.3f}")
print(f"alpha, 0.02-2 K = {alpha:.3f} +- {alpha_err:.3f}")
print(f"alpha, 0.2-2 K = {alpha_hot:.3f}; 0.02-0.2 K = {alpha_cold:.3f}")
print(f"alpha, bare bonds = {alpha_bare:.3f} +- {bare_err:.3f}")
print(f"alpha, estimate at {temps[mid]} K = {alpha_est[mid]:.3f}")
print(f"  there r = {radius[mid]:.2f} nm, v = {v[mid]:.2f}")
print(f"alpha, ferro bonds discarded (first half of samples) = {alpha_afm:.3f} +- {afm_err:.3f}")
print(f"share of ferromagnetic steps = {100 * stats[:, 0].mean():.1f} %")
print(f"share of steps with rising gap = {100 * stats[:, 1].mean():.1f} %")
print(f"mean cluster size: {cluster:.2f} (N={N_big}), "
      f"{cluster_small:.2f} (N={N_small})")
print(f"largest cluster spin in any N={N_big} sample = {stats[:, 3].max()}")
print(f"largest change of f between the two N = {size_shift:.3f}")
print(f"alpha, valleys and anisotropy (first half of samples) = {alpha_valley:.3f} +- {valley_err:.3f}")
print(f"central cell (first half of samples): tail radius {a_tail:.2f} nm, "
      f"alpha = {alpha_tail:.3f} +- {tail_err:.3f}")
print(f"hyperfine energy/k = {hyperfine_K * 1e3:.1f} mK")
print(f"dipolar energy/k at n^(-1/3) = {dipole_K * 1e6:.2f} microkelvin")
print(f"rough metallic density = {n_mott:.1e} cm^-3, "
      f"n/n_metal = {n_cm3 / n_mott:.2f}")
print("PASS")
```

Output:

```
donor radius a = 2.0 nm, permittivity 11.7
density n = 5.0e+17 cm^-3, n^(-1/3) = 12.60 nm
effective hartree = 61.5 meV = 714 K
pair distance (a), splitting (eff. hartree), splitting/k (K):
  3.0  8.481e-02  60.6
  4.5  1.091e-02  7.79
  6.0  1.006e-03  0.718
  8.0  3.440e-05  0.0246
fit: kappa = 1.569, J0/k = 7819 K
largest error of ln J: fit 0.15
change of ln J, double- to triple-zeta: 0.02
cutoff ratio c = 1.307
joining rules, largest relative error = 1.5e-03
samples: 24 of N = 300, 96 of N = 75
T (K), f full, f bare, f estimate, chi (SI, dimensionless):
   5.00 0.351 0.351 0.393 2.75e-07
   2.00 0.264 0.267 0.310 5.17e-07
   1.00 0.211 0.217 0.260 8.24e-07
   0.50 0.167 0.177 0.218 1.31e-06
   0.20 0.126 0.135 0.174 2.46e-06
   0.10 0.105 0.115 0.148 4.10e-06
   0.05 0.081 0.097 0.126 6.32e-06
   0.02 0.060 0.077 0.103 1.18e-05
ten donors: T (K), f decimation, f exact:
   5.00 0.381 0.360
   2.00 0.270 0.267
   1.00 0.219 0.213
   0.50 0.177 0.172
   0.20 0.131 0.125
   0.10 0.096 0.095
   0.05 0.059 0.068
   0.02 0.043 0.042
largest difference, ten donors = 0.021
alpha, 0.02-2 K = 0.682 +- 0.014
alpha, 0.2-2 K = 0.678; 0.02-0.2 K = 0.676
alpha, bare bonds = 0.730 +- 0.008
alpha, estimate at 0.2 K = 0.760
  there r = 13.14 nm, v = 4.75
alpha, ferro bonds discarded (first half of samples) = 0.653 +- 0.014
share of ferromagnetic steps = 3.6 %
share of steps with rising gap = 0.4 %
mean cluster size: 2.07 (N=300), 2.04 (N=75)
largest cluster spin in any N=300 sample = 3.0
largest change of f between the two N = 0.009
alpha, valleys and anisotropy (first half of samples) = 0.686 +- 0.012
central cell (first half of samples): tail radius 1.65 nm, alpha = 0.726 +- 0.008
hyperfine energy/k = 5.8 mK
dipolar energy/k at n^(-1/3) = 1.25 microkelvin
rough metallic density = 2.2e+18 cm^-3, n/n_metal = 0.23
PASS
```
